**Spin-orbit levels and magnetic moment of a 5d1 octahedral ion**

The program treats one d electron with spin-orbit constant \(\zeta\) and cubic splitting \(\Delta\), building the orbital angular momentum \(\mathbf L\) from quadratic forms. It asserts that an isolated t2g level splits into a quartet at \(-\zeta/2\) and a doublet at \(+\zeta\), and that \(\mathbf L+2\mathbf S\), with \(\mathbf S\) the spin, vanishes inside the quartet. It also compares the derived formulas for the quadratic field shift, eg mixing, covalency and tetragonal distortion with matrix diagonalization, and the low-temperature effective moment with a numerical derivative of the free energy. For \(\zeta=0.40\) eV the ideal gap is 0.600 eV. A finite \(\Delta=4.0\) eV raises it to 0.656 eV and gives one pair of quartet states a moment of 0.358 Bohr magnetons along a cube axis. In a separate model with an isolated t2g level, a ligand fraction of 0.139 lowers the gap to 0.520 eV and gives a largest quartet moment of 0.070 Bohr magnetons. All parameters are round model values, not measured data for ReF6.

## Check in Python

```python
"""Spin-orbit levels and magnetic moment of one d electron in an octahedron.

Result under test: an isolated t2g level splits into a quartet at -zeta/2
and a doublet at +zeta; L + 2S vanishes inside the quartet for pure d
orbitals. Finite cubic splitting, covalency and distortion restore a moment.
zeta: spin-orbit constant; Delta: eg-t2g splitting; L, S: orbital and spin
angular momentum in hbar; l: effective p-like angular momentum; j = l + s.
Energies are in eV. Moments are in Bohr magnetons.
"""
import numpy as np
from scipy import constants as const

# Round model parameters
zeta, Delta = 0.40, 4.0
temperature, field = 300.0, 10.0
ligand_gap, hop_pi, hop_sigma = 5.0, 1.2, -2.6
zeta_F, distortion = 0.03, 0.03

kB = const.k / const.e
muB = const.physical_constants["Bohr magneton in eV/T"][0]
g_e = abs(const.physical_constants["electron g factor"][0])
eV_to_cm = const.e / (const.h * const.c * 100)
kT = kB * temperature

# Angular momentum of Cartesian p functions and spin one half
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[a, c, b] = 1, -1
l_p = [-1j * eps[q] for q in range(3)]
spin = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]]) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]

# d functions r.Q.r in the order yz, zx, xy, x2-y2, z2
Q = np.zeros((5, 3, 3))
for i, (a, b) in enumerate([(1, 2), (2, 0), (0, 1)]):
    Q[i, a, b] = Q[i, b, a] = 0.5
Q[3] = np.diag([0.5, -0.5, 0])
Q[4] = np.diag([-1, -1, 2]) / (2 * np.sqrt(3))
L_d = [np.array([[2 * np.trace(Q[i] @ (l_p[q] @ Q[j] - Q[j] @ l_p[q]))
                  for j in range(5)] for i in range(5)]) for q in range(3)]
assert np.allclose(sum(x @ x for x in L_d), 6 * np.eye(5))
assert np.allclose(L_d[0] @ L_d[1] - L_d[1] @ L_d[0], 1j * L_d[2])
for q in range(3):
    assert np.allclose(L_d[q][:3, :3], -l_p[q])


def orbital(op):
    return np.kron(op, np.eye(2))


def spin_op(q, n):
    return np.kron(np.eye(n), spin[q])


def spin_orbit(L):
    return sum(np.kron(L[q], spin[q]) for q in range(3))


def magnetic(L, q):
    return orbital(L[q]) + 2 * spin_op(q, len(L[q]))


def inside(op, vectors):
    return vectors.conj().T @ op @ vectors


# Isolated t2g level
L_t = [x[:3, :3] for x in L_d]
H_t = zeta * spin_orbit(L_t)
E_t, V_t = np.linalg.eigh(H_t)
quartet = V_t[:, :4]
assert np.allclose(E_t, [-zeta / 2] * 4 + [zeta] * 2)
ideal_gap = E_t[4] - E_t[3]
assert np.isclose(ideal_gap, 1.5 * zeta)
M_t = [magnetic(L_t, q) for q in range(3)]
largest_zero = max(np.abs(inside(m, quartet)).max() for m in M_t)
assert largest_zero < 1e-12

j_ops = [orbital(l_p[q]) + spin_op(q, 3) for q in range(3)]
for q in range(3):
    jq = inside(j_ops[q], quartet)
    assert np.allclose(inside(orbital(l_p[q]), quartet), 2 * jq / 3)
    assert np.allclose(inside(spin_op(q, 3), quartet), jq / 3)
    for k_test, g_test in [(0.8, 2.0), (1.0, g_e), (0.7, 2.1)]:
        op = -k_test * orbital(l_p[q]) + g_test * spin_op(q, 3)
        assert np.allclose(inside(op, quartet),
                           (g_test - 2 * k_test) * jq / 3)

# Eigenstates labelled by effective j and m
_, labelled = np.linalg.eigh(10 * sum(x @ x for x in j_ops) + j_ops[2])
state_half, state_three = labelled[:, 4], labelled[:, 5]


def expect(op, state):
    return np.vdot(state, op @ state).real


Lz_three = expect(orbital(L_t[2]), state_three)
Sz2_three = expect(2 * spin_op(2, 3), state_three)
Lz_half = expect(orbital(L_t[2]), state_half)
Sz2_half = expect(2 * spin_op(2, 3), state_half)
assert np.allclose([Lz_three, Sz2_three, Lz_half, Sz2_half],
                   [-1, 1, -1 / 3, 1 / 3])
link = abs(np.vdot(labelled[:, 1], M_t[2] @ state_half))
assert np.isclose(link, np.sqrt(2))
assert np.abs(labelled[:, :2].conj().T @ M_t[2] @ state_three).max() < 1e-12

# Quadratic field shift; averaging the pair removes its cubic term
b_test = 1e-3 * zeta
E_b = np.linalg.eigvalsh(H_t + b_test * M_t[2])[:4] + zeta / 2
assert np.isclose(E_b[:2].mean(), -4 * b_test**2 / (3 * zeta), rtol=1e-4)
assert np.abs(E_b[2:]).max() < 1e-12
field_shift = -4 * (muB * field)**2 / (3 * zeta)


def effective_moment(H, M):
    """Moment from the numerical second field derivative of free energy."""
    def free_energy(b):
        E = np.linalg.eigvalsh(H + b * M)
        return E[0] - kT * np.log(np.exp(-(E - E[0]) / kT).sum())
    step = 5e-4
    curvature = (free_energy(step) - 2 * free_energy(0)
                 + free_energy(-step)) / step**2
    return np.sqrt(-3 * kT * curvature)


mu_t = effective_moment(H_t, M_t[2])
assert np.isclose(mu_t, np.sqrt(4 * kT / zeta), rtol=1e-3)
weights = np.exp(-(E_t - E_t[0]) / kT)
doublet_population = weights[4:].sum() / weights.sum()

# Full d shell with finite cubic splitting
M_d = magnetic(L_d, 2)


def full_d(gap):
    return zeta * spin_orbit(L_d) + orbital(np.diag([0, 0, 0, gap, gap]))


def state_moment(vectors, reference, M):
    """Moment of the state with the same symmetry label as reference."""
    padded = np.zeros(len(M), complex)
    padded[:len(reference)] = reference
    state = vectors @ (vectors.conj().T @ padded)
    return expect(M, state / np.linalg.norm(state))


def mixing_formula(gap):
    angle = 0.5 * np.arctan2(np.sqrt(6) * zeta, gap + zeta / 2)
    s, c = np.sin(angle), np.cos(angle)
    energy = (gap - zeta / 2) / 2 - np.sqrt((gap + zeta / 2)**2 / 4
                                         + 1.5 * zeta**2)
    return energy, -s**2, s**2 - 4 * np.sqrt(2 / 3) * s * c, s**2


for gap in [0.8, 2.0, Delta, 10.0]:
    E, V = np.linalg.eigh(full_d(gap))
    e_low, m_three, m_half, _ = mixing_formula(gap)
    assert np.allclose(E[:4], e_low)
    assert np.sum(np.abs(E - zeta) < 1e-10) == 2
    assert np.isclose(state_moment(V[:, :4], state_three, M_d), m_three)
    assert np.isclose(state_moment(V[:, :4], state_half, M_d), m_half)
E_free = np.linalg.eigvalsh(full_d(0))
assert np.allclose(E_free, [-1.5 * zeta] * 4 + [zeta] * 6)
V_free = np.linalg.eigh(full_d(0))[1][:, :4]
free_moments = np.linalg.eigvalsh(inside(M_d, V_free))
assert np.allclose(free_moments, [-1.2, -0.4, 0.4, 1.2])
assert np.allclose(mixing_formula(0)[1:3], [-0.4, -1.2])
far = 1000 * zeta
V_far = np.linalg.eigh(full_d(far))[1][:, :4]
assert np.isclose(state_moment(V_far, state_half, M_d),
                  -4 * zeta / far, rtol=5e-3)

E_d, V_d = np.linalg.eigh(full_d(Delta))
full_gap = E_d[4] - E_d[3]
mix_three = state_moment(V_d[:, :4], state_three, M_d)
mix_half = state_moment(V_d[:, :4], state_half, M_d)
eg_weight = mixing_formula(Delta)[3]
assert np.isclose(np.sum(np.abs(V_d[6:, :4])**2) / 4, eg_weight)
mu_d = effective_moment(full_d(Delta), M_d)

# Metal plus six ligands: 5 d and 18 p functions, orthogonal basis
H_lig = np.zeros((23, 23))
H_lig[5:, 5:] = -ligand_gap * np.eye(18)
L_metal = [np.zeros((23, 23), complex) for _ in range(3)]
L_ligand = [np.zeros((23, 23), complex) for _ in range(3)]
for q in range(3):
    L_metal[q][:5, :5] = L_d[q]
directions = np.vstack([np.eye(3), -np.eye(3)])
for site, n in enumerate(directions):
    block = slice(5 + 3 * site, 8 + 3 * site)
    for q in range(3):
        L_ligand[q][block, block] = l_p[q]
    for i in range(5):
        value = n @ Q[i] @ n
        transverse = 2 * Q[i] @ n - 2 * value * n
        coupling = np.sqrt(3) * hop_sigma * value * n + hop_pi * transverse
        H_lig[block, i] = coupling
        H_lig[i, block] = coupling
E_lig, V_lig = np.linalg.eigh(H_lig)
U = V_lig[:, 18:21]
assert np.ptp(E_lig[18:21]) < 1e-10
assert np.abs(U[3:5]).max() < 1e-10
ligand_fraction = np.sum(np.abs(U[5:])**2) / 3
f_formula = 0.5 * (1 - ligand_gap / np.sqrt(ligand_gap**2 + 16 * hop_pi**2))
assert np.isclose(ligand_fraction, f_formula)
L_cov = [inside(L_metal[q] + L_ligand[q], U) for q in range(3)]
k_cov = np.linalg.eigvalsh(L_cov[2])[-1]
assert np.isclose(k_cov, 1 - f_formula / 2)
H_cov = spin_orbit([inside(zeta * L_metal[q] + zeta_F * L_ligand[q], U)
                    for q in range(3)])
E_cov, V_cov = np.linalg.eigh(H_cov)
zeta_eff = (1 - f_formula) * zeta + f_formula * zeta_F / 2
assert np.allclose(E_cov, [-zeta_eff / 2] * 4 + [zeta_eff] * 2)
for q in range(3):
    M_cov = inside(magnetic(L_cov, q), V_cov[:, :4])
    S_cov = inside(spin_op(q, 3), V_cov[:, :4])
    assert np.allclose(M_cov, f_formula * S_cov)
cov_moments = np.linalg.eigvalsh(inside(magnetic(L_cov, 2), V_cov[:, :4]))
cov_g = cov_moments[-1] / 1.5
assert np.isclose(cov_g, f_formula / 3)

# Static tetragonal distortion: yz and zx raised relative to xy
tetragonal = orbital(np.diag([1, 1, 0]))
small = 1e-4 * zeta
E_s, V_s = np.linalg.eigh(H_t + small * tetragonal)
assert np.isclose(E_s[3] - E_s[0], 2 * small / 3, rtol=1e-3)
assert np.isclose(state_moment(V_s[:, :4], state_half, M_t[2]),
                  8 * small / (9 * zeta), rtol=1e-3)
E_q, V_q = np.linalg.eigh(H_t + distortion * tetragonal)
distortion_split = E_q[3] - E_q[0]
distortion_moment = state_moment(V_q[:, :4], state_half, M_t[2])

print("Round model inputs")
print(f"zeta = {zeta:.2f} eV; Delta = {Delta:.2f} eV")
print(f"temperature = {temperature:.0f} K; field = {field:.0f} T")
print(f"metal-ligand separation E = {ligand_gap:.2f} eV")
print(f"pi hopping V = {hop_pi:.2f} eV; sigma hopping = {hop_sigma:.2f} eV")
print(f"fluorine zeta = {zeta_F:.3f} eV; distortion = {distortion:.3f} eV")
print("Isolated t2g level")
print(f"quartet energy = {E_t[0]:.4f} eV")
print(f"doublet energy = {E_t[4]:.4f} eV")
print(f"gap = {ideal_gap:.4f} eV = {ideal_gap * eV_to_cm:.1f} cm^-1")
print(f"gap / zeta = {ideal_gap / zeta:.4f} (no unit)")
print(f"m=3/2: Lz = {Lz_three:.4f}, 2Sz = {Sz2_three:.4f} hbar")
print(f"m=1/2: Lz = {Lz_half:.4f}, 2Sz = {Sz2_half:.4f} hbar")
print(f"largest quartet moment element = {largest_zero:.1e} mu_B")
print("Field and temperature")
print(f"kT = {kT:.5f} eV")
print(f"mu_B B = {muB * field * 1e6:.2f} micro-eV")
print(f"quadratic shift of m=+-1/2 = {field_shift * 1e6:.3f} micro-eV")
print(f"doublet population = {doublet_population:.2e} (fraction)")
print(f"effective moment, isolated t2g = {mu_t:.4f} mu_B")
print("Finite cubic splitting, pure d orbitals")
print(f"zeta / Delta = {zeta / Delta:.4f} (no unit)")
print(f"quartet energy = {E_d[0]:.4f} eV; doublet = {E_d[4]:.4f} eV")
print(f"gap = {full_gap:.4f} eV = {full_gap * eV_to_cm:.1f} cm^-1")
print(f"increase over ideal gap = {100*(full_gap/ideal_gap-1):.2f} percent")
print(f"eg weight in quartet = {eg_weight:.5f} (fraction)")
print(f"Lz+2Sz for m=3/2 = {mix_three:.4f} hbar")
print(f"Lz+2Sz for m=1/2 = {mix_half:.4f} hbar")
print(f"leading estimate -4 zeta/Delta = {-4 * zeta / Delta:.4f} hbar")
print(f"effective moment, full d shell = {mu_d:.4f} mu_B")
print("Covalency with isolated t2g level")
print(f"ligand fraction f = {ligand_fraction:.4f} (no unit)")
print(f"orbital factor k = {k_cov:.4f} (no unit)")
print(f"effective zeta = {E_cov[4]:.4f} eV")
print(f"gap = {E_cov[4] - E_cov[0]:.4f} eV")
print(f"quartet g = {cov_g:.4f} (no unit)")
print(f"largest quartet moment = {cov_moments[-1]:.4f} mu_B")
print("Other neglected effects, isolated t2g level")
print(f"distortion splitting of quartet = {distortion_split:.5f} eV")
print(f"distortion: Lz+2Sz for m=1/2 = {distortion_moment:.4f} hbar")
print(f"first-order estimate = {8 * distortion / (9 * zeta):.4f} hbar")
print(f"electron g factor = {g_e:.6f} (no unit)")
print(f"quartet g from electron anomaly = {(g_e - 2) / 3:.6f} (no unit)")
print("all good")
```

It prints:

```
Round model inputs
zeta = 0.40 eV; Delta = 4.00 eV
temperature = 300 K; field = 10 T
metal-ligand separation E = 5.00 eV
pi hopping V = 1.20 eV; sigma hopping = -2.60 eV
fluorine zeta = 0.030 eV; distortion = 0.030 eV
Isolated t2g level
quartet energy = -0.2000 eV
doublet energy = 0.4000 eV
gap = 0.6000 eV = 4839.3 cm^-1
gap / zeta = 1.5000 (no unit)
m=3/2: Lz = -1.0000, 2Sz = 1.0000 hbar
m=1/2: Lz = -0.3333, 2Sz = 0.3333 hbar
largest quartet moment element = 1.7e-16 mu_B
Field and temperature
kT = 0.02585 eV
mu_B B = 578.84 micro-eV
quadratic shift of m=+-1/2 = -1.117 micro-eV
doublet population = 4.16e-11 (fraction)
effective moment, isolated t2g = 0.5085 mu_B
Finite cubic splitting, pure d orbitals
zeta / Delta = 0.1000 (no unit)
quartet energy = -0.2564 eV; doublet = 0.4000 eV
gap = 0.6564 eV = 5294.1 cm^-1
increase over ideal gap = 9.40 percent
eg weight in quartet = 0.01307 (fraction)
Lz+2Sz for m=3/2 = -0.0131 hbar
Lz+2Sz for m=1/2 = -0.3579 hbar
leading estimate -4 zeta/Delta = -0.4000 hbar
effective moment, full d shell = 0.6506 mu_B
Covalency with isolated t2g level
ligand fraction f = 0.1393 (no unit)
orbital factor k = 0.9303 (no unit)
effective zeta = 0.3464 eV
gap = 0.5196 eV
quartet g = 0.0464 (no unit)
largest quartet moment = 0.0697 mu_B
Other neglected effects, isolated t2g level
distortion splitting of quartet = 0.02033 eV
distortion: Lz+2Sz for m=1/2 = 0.0650 hbar
first-order estimate = 0.0667 hbar
electron g factor = 2.002319 (no unit)
quartet g from electron anomaly = 0.000773 (no unit)
all good
```
